# Bosman-Havinga Decomposition of an Oxide's Permittivity Temperature Coefficient

An insulating oxide of cubic symmetry has static, small-field relative permittivity $\varepsilon$ and volume $V$ per formula unit. It is heated at constant pressure $p$. The permittivity changes because the crystal expands and because its constituents respond differently to a field. The parts below separate these effects, give them a microscopic meaning and apply them to a model of a memory-capacitor dielectric. SI units are used, and "ppm/K" means $10^{-6}\,\mathrm{K^{-1}}$.

## (a) From permittivity to polarizability

**Find the field that polarizes an ion at a cubic site, and relate $\varepsilon$ to the polarizability $\alpha$ per formula unit. State which sites of the fluorite structure qualify.**

**Solution.** Let $E$ be the macroscopic field and $P$ the polarization, both along $z$. Around the chosen site draw a sphere, large compared with the lattice constant. The matter outside acts as a continuum. Its outward normal at the sphere points to the centre, so the wall carries surface charge $-P\cos\theta$. A wall element in direction $\hat r$ produces a field along $-\hat r$ times its charge, and the $z$ component at the centre is

$$\int \frac{(-\cos\theta)(-P\cos\theta)}{4\pi\varepsilon_0}\,d\Omega=\frac{P}{4\pi\varepsilon_0}\,\frac{4\pi}{3}=\frac{P}{3\varepsilon_0}.$$

The dipoles inside the sphere contribute a sum of tensors $(3r_ir_j-r^2\delta_{ij})/(4\pi\varepsilon_0r^5)$. If a sublattice has cubic (tetrahedral or octahedral) symmetry about the site, its summed tensor is proportional to $\delta_{ij}$. Each term is traceless, so the sum vanishes. Hence

$$E_{\rm loc}=E+\frac{P}{3\varepsilon_0}.$$

In fluorite the cation sees each oxygen sublattice with tetrahedral symmetry, an oxygen sees the cations likewise, and it sees the other oxygen sublattice with octahedral symmetry. All sites therefore qualify. An Ewald lattice sum over the cation sublattice gives the factor $0.33333333$ in place of $1/3$.

Now put $P=\alpha E_{\rm loc}/V$ and $P=\varepsilon_0(\varepsilon-1)E$. The local field becomes $E_{\rm loc}=E(\varepsilon+2)/3$, and equating the two forms of $P$ gives

$$\frac{\varepsilon-1}{\varepsilon+2}=\frac{\alpha}{3\varepsilon_0V}. \tag{1}$$

For a crystal with non-cubic sites, (1) can still define an effective $\alpha$, but that $\alpha$ then contains local-field geometry as well as ionic response.

## (b) The decomposition

**Express $(\partial\varepsilon/\partial T)_p$ through expansion, the volume dependence of $\alpha$, and its temperature dependence at fixed volume.**

**Solution.** Take the logarithmic differential of (1). On the left,

$$\frac{d\varepsilon}{\varepsilon-1}-\frac{d\varepsilon}{\varepsilon+2}=\frac{3\,d\varepsilon}{(\varepsilon-1)(\varepsilon+2)}.$$

With $N=(\varepsilon-1)(\varepsilon+2)$,

$$\frac{3\,d\varepsilon}{N}=d\ln\alpha-d\ln V. \tag{2}$$

In a cubic crystal under hydrostatic pressure, volume is the one strain variable, so $\alpha=\alpha(V,T)$. Define

$$\beta=\frac1V\left(\frac{\partial V}{\partial T}\right)_p,\qquad \varphi=\left(\frac{\partial\ln\alpha}{\partial\ln V}\right)_T .$$

Along a path of constant pressure the chain rule gives

$$\left(\frac{\partial\ln\alpha}{\partial T}\right)_p=\varphi\beta+\left(\frac{\partial\ln\alpha}{\partial T}\right)_V .$$

Insert this in (2) and divide by 3:

$$\frac1N\left(\frac{\partial\varepsilon}{\partial T}\right)_p=A+B+C, \tag{3}$$

$$A=-\frac{\beta}{3},\qquad B=\frac{\varphi\beta}{3},\qquad C=\frac{1}{3\alpha}\left(\frac{\partial\alpha}{\partial T}\right)_V .$$

This is the Bosman-Havinga decomposition. $A$ is the dilution of unchanged polarizable units by expansion. $B$ is the change of each unit's polarizability because it has more room. $C$ is what heating does when the volume is held fixed.

The usual coefficient is $TC_\varepsilon=(1/\varepsilon)(\partial\varepsilon/\partial T)_p=(N/\varepsilon)(A+B+C)$, with

$$\frac N\varepsilon=\varepsilon+1-\frac2\varepsilon .$$

For $\varepsilon\to1$ this factor tends to $3(\varepsilon-1)$, and $d\varepsilon/dT$ reduces to $(\varepsilon-1)\,d\ln(\alpha/V)/dT$, the result for a dilute medium. For large $\varepsilon$ it is close to $\varepsilon$: local-field feedback magnifies a small imbalance among $A$, $B$ and $C$.

## (c) What can be measured, and what is convention

**Show how a pressure experiment isolates $C$. Then decide which terms survive if the local-field correction is dropped from the definition of polarizability.**

**Solution.** At constant temperature $d\ln\alpha=\varphi\,d\ln V$, and $d\ln V=-\kappa\,dp$, where $\kappa$ is the isothermal compressibility. Equation (2) becomes

$$\frac1N\left(\frac{\partial\varepsilon}{\partial p}\right)_T=-\frac{(\varphi-1)\kappa}{3}.$$

Since $A+B=(\varphi-1)\beta/3$,

$$A+B=-\frac{\beta}{\kappa}\,\frac1N\left(\frac{\partial\varepsilon}{\partial p}\right)_T. \tag{4}$$

Measured $\varepsilon$, $\beta$, $\kappa$ and the pressure slope thus give $A+B$, and subtraction from (3) gives $C$. At constant volume (2) also gives $C=(\partial\varepsilon/\partial T)_V/N$.

Now define instead $\alpha'=\varepsilon_0V(\varepsilon-1)$, the response per formula unit to the macroscopic field. Then $d\varepsilon/(\varepsilon-1)=d\ln\alpha'-d\ln V$, and the volume part of $TC_\varepsilon$ is

$$\frac{\varepsilon-1}{\varepsilon}\,(-\beta+\varphi'\beta),\qquad \varphi'=\left(\frac{\partial\ln\alpha'}{\partial\ln V}\right)_T .$$

The expansion term is now $-\beta(\varepsilon-1)/\varepsilon$ instead of $-\beta N/(3\varepsilon)$, smaller by the factor $(\varepsilon+2)/3$. The total volume part is unchanged, because in both conventions it equals $(1/\varepsilon)(\partial\varepsilon/\partial V)_T(\partial V/\partial T)_p$. So $A+B$ and $C$ are properties of the crystal, while the division between $A$ and $B$ rests on the Lorentz field.

## (d) A microscopic model of $\varphi$ and $C$

**Let $\alpha=\alpha_{\rm el}+\alpha_{\rm ion}$ with $\alpha_{\rm el}\propto V^s$. Let $u$ be the displacement of the cation against the oxygens, with charge $Q$, reduced mass $\mu$ and energy**

$$U=\tfrac12ku^2+\tfrac14gu^4-QuE_{\rm loc},\qquad k\propto V^{-2\gamma}.$$

**Treat different cells as independent and find $\varphi$ in the harmonic limit and $C$ to first order in $g$.**

**Solution.** For $g=0$ the field shifts the oscillator by $u_0=QE_{\rm loc}/k$. The dipole is $Qu_0$, so $\alpha_{\rm ion}=Q^2/k\propto V^{2\gamma}$ and

$$\varphi=\frac{s\,\alpha_{\rm el}+2\gamma\,\alpha_{\rm ion}}{\alpha}\qquad(g=0). \tag{5}$$

The harmonic $\alpha_{\rm ion}$ contains no temperature at fixed $V$, so $C=0$ in this model. Thermal vibration by itself does not alter the static response of a harmonic spring.

For $g\neq0$ write $u=u_0+v$. The harmonic part of the energy becomes $\tfrac12kv^2-Q^2E_{\rm loc}^2/(2k)$. To first order, the free energy gains the thermal average of the quartic term over the harmonic motion. Odd powers of $v$ average to zero, leaving

$$\frac g4\langle(u_0+v)^4\rangle=\frac g4\left(u_0^4+6u_0^2\langle v^2\rangle+\langle v^4\rangle\right).$$

The polarizability is minus the second derivative of the free energy with respect to $E_{\rm loc}$ at zero field:

$$\alpha_{\rm ion}=\frac{Q^2}{k}-\frac g4\cdot12\,\frac{Q^2}{k^2}\langle v^2\rangle=\frac{Q^2}{k}\left(1-\frac{3g\langle v^2\rangle}{k}\right). \tag{6}$$

For a quantum oscillator with $\omega=\sqrt{k/\mu}$ and $y=\hbar\omega/(2k_BT)$, $\langle v^2\rangle=(\hbar/2\mu\omega)\coth y$. Because $dy/dT=-y/T$,

$$\frac{\partial\langle v^2\rangle}{\partial T}=\frac{\hbar}{2\mu\omega}\,\frac{y}{T\sinh^2y}=\frac{k_B}{k}\left(\frac{y}{\sinh y}\right)^2,$$

where the last step uses $\hbar/(2\mu\omega)=\hbar\omega/(2k)=yk_BT/k$. Differentiating (6) at fixed $V$ and dividing by $3\alpha$ gives, to first order in $g$,

$$C=-\frac{\alpha_{\rm ion}}{\alpha}\,\frac gk\,\frac{k_B}{k}\left(\frac{y}{\sinh y}\right)^2. \tag{7}$$

A spring that hardens with amplitude ($g>0$) makes $C$ negative. At high temperature the bracket tends to 1; at low temperature it vanishes, because only zero-point motion remains. Coupling of the polar mode to other vibrations can also produce a temperature dependence at fixed volume, and is left out here.

## (e) A zirconia-like dielectric at 300 K

**Evaluate the decomposition for a cubic fluorite model with $V_0=33.0$ Å$^3$, static bulk modulus $B_0=200$ GPa, $Q=2.5e$, $k(V_0)=500$ N/m, $g=2.00\times10^{23}$ N/m$^3$, $\mu=23.7$ u, $\gamma=1.3$, $s=0.6$ and $\alpha_{\rm el}(V_0)/4\pi\varepsilon_0=4.40$ Å$^3$.**

**Solution.** The volume follows from the free energy at zero pressure: static energy $B_0(V-V_0)^2/(2V_0)$, three polar oscillators (one per direction), and six further modes per formula unit at 300 cm$^{-1}$ with Grüneisen parameter 2.0. With the polar oscillators solved by diagonalization, at 300 K

$$V=33.41\ \text{Å}^3,\quad \beta=24.45\ \text{ppm/K},\quad \frac{\alpha_{\rm el}}{4\pi\varepsilon_0}=4.433\ \text{Å}^3,\quad \frac{\alpha_{\rm ion}}{4\pi\varepsilon_0}=2.929\ \text{Å}^3 .$$

The right side of (1) is $(4\pi/3)(7.362/33.41)=0.9230$. Solving (1) for $\varepsilon$ gives

$$\varepsilon=\frac{1+2(0.92302)}{1-0.92302}=37.0,\qquad N=1402,\qquad \frac N\varepsilon=37.9 .$$

The model gives $\varphi=1.368$. In ppm/K the terms of (3) are

$$A=-\frac{24.45}{3}=-8.15,\qquad B=1.368\times8.15=11.15,\qquad C=-2.33,$$

with sum $0.67$. Direct differentiation of $\varepsilon(T,p)$ at constant pressure gives the same $0.67$ ppm/K. Multiplied by $N/\varepsilon$, the shares of $TC_\varepsilon$ are $-309$, $+423$ and $-88$ ppm/K:

$$TC_\varepsilon=25\ \text{ppm/K}.$$

The result is a small remainder of large terms. An error of 0.01 in $\varphi$ alone shifts it by $37.9\times8.15\times0.01\approx3$ ppm/K.

*Pressure route.* With $\kappa=0.004841$ GPa$^{-1}$ and $(\partial\varepsilon/\partial p)_T=-0.8327$ GPa$^{-1}$, (4) gives

$$A+B=\frac{24.45}{0.004841}\times\frac{0.8327}{1402}=3.00\ \text{ppm/K},$$

equal to $-8.15+11.15$. The permittivity falls under pressure because $\varphi>1$.

*Convention.* Without the local field, the expansion term is $-24$ ppm/K instead of $-309$, and the polarizability term is $+138$ instead of $+423$. Both pairs add to $+114$ ppm/K, as part (c) requires.

*Microscopic formulas.* At 300 K, $k=500(33.41/33.0)^{-2.6}=484$ N/m. The harmonic $Q^2/k$ corresponds to $2.978$ Å$^3$, and (5) gives

$$\varphi=\frac{0.6(4.433)+2.6(2.978)}{7.411}=1.404 .$$

The full value is lower, mainly because the reduction $3g\langle v^2\rangle/k$ in (6) grows as expansion softens $k$, and also because that reduction lowers the share of $\alpha_{\rm ion}$ in $\alpha$. For (7), $y=1.41$ and $(y/\sinh y)^2=0.535$, so

$$C=-0.398\,(4.13\times10^{20})(2.85\times10^{-26})(0.535)=-2.51\ \text{ppm/K}.$$

This is 8% larger in magnitude than the full $-2.33$. With $g$ reduced twentyfold at the same volume, the ratio of full value to formula is 0.996, so the difference is of higher order in $g$. A classical treatment, which sets the bracket to 1, would nearly double $C$.

*Capacitance.* For a freely expanding plate capacitor, $\mathcal C=\varepsilon_0\varepsilon S/d$. The area $S$ grows at $2\beta/3$ and the thickness $d$ at $\beta/3$, so the capacitance coefficient is $TC_\varepsilon+\beta/3=34$ ppm/K.

*Upper temperature of use.* At 358 K the model gives $\varepsilon=37.01$, a rise of 0.12%. The mean coefficient over these 58 K is 20 ppm/K, below the 25 ppm/K at 300 K, so the coefficient itself decreases on heating.

## (f) Fluctuations in neighbouring cells

**Part (d) let each cell vibrate independently. Include the dipolar forces between cells and estimate the change in $C$.**

**Solution.** For a wave of dipoles, let $t$ be an eigenvalue of the lattice-sum tensor, so that $\varepsilon_0E_{\rm loc}=tP$. With $x_{\rm el}=\alpha_{\rm el}/(\varepsilon_0V)$, the polarization is $P=x_{\rm el}\varepsilon_0E_{\rm loc}+Qu/V$, hence

$$\varepsilon_0E_{\rm loc}=\frac{t}{1-x_{\rm el}t}\,\frac{Qu}{V}.$$

The force $QE_{\rm loc}$ adds to the spring force $-ku$: it weakens the spring for $t>0$ and stiffens it for $t<0$. With $x_{\rm ion}=\alpha_{\rm ion}/(\varepsilon_0V)=Q^2/(\varepsilon_0Vk)$, where $k=492$ N/m now includes the thermal hardening (so that $(y/\sinh y)^2=0.530$ instead of $0.535$), the effective stiffness is

$$\frac{k_t}{k}=1-\frac{x_{\rm ion}t}{1-x_{\rm el}t}. \tag{8}$$

A long transverse wave has no macroscopic field, so $t=1/3$. Here $x_{\rm ion}/3=0.367$ and $x_{\rm el}/3=0.556$, giving $k_t/k=0.173$. The local mode at 594 cm$^{-1}$ drops to $594\sqrt{0.173}=247$ cm$^{-1}$. A long longitudinal wave has the additional field $-P/\varepsilon_0$, so $t=-2/3$. The ratio of the two stiffnesses is 7.78, equal to $\varepsilon/\varepsilon_\infty=36.97/4.753$, as the Lyddane-Sachs-Teller relation demands.

To first order in $g$, the quartic term still enters through the mean square displacement in one cell, now averaged over all waves. The soft waves raise $\partial\langle v^2\rangle/\partial T$. An average over the Brillouin zone, with all dipoles placed on the cation lattice, multiplies $C$ by 1.87. With $A$, $B$ and $\varepsilon$ held fixed,

$$TC_\varepsilon\approx25.5-88.3\times0.871\approx-51\ \text{ppm/K}.$$

The sign has changed. The independent-cell value of $C$ is therefore an order of magnitude and not a prediction. Equation (3) is untouched, since it holds for whatever $\alpha(V,T)$ the crystal has.

## (g) A film clamped to silicon, and the real capacitor

**Let the in-plane dimensions follow a substrate with linear expansion $a_s$. Find the changes to $TC_\varepsilon$, and compare the model with a memory capacitor.**

**Solution.** Let $a_f=\beta/3$ be the free linear expansion of the film, which is taken to be free of strain at 300 K. Per kelvin, the substrate imposes the in-plane elastic strain $m=a_s-a_f$. The top surface is free, so for an elastically isotropic film with Lamé constants $\lambda$ and $G$,

$$\lambda(2m+e_z)+2Ge_z=0,\qquad e_z=-\frac{2\lambda}{\lambda+2G}\,m=-\frac{2\nu}{1-\nu}\,m,$$

using $\lambda/G=2\nu/(1-2\nu)$, with $\nu$ the Poisson ratio. The thickness expands at

$$a_z=a_f+\frac{2\nu}{1-\nu}(a_f-a_s).$$

With rough typical values $a_s=2.6$ ppm/K and $\nu=0.3$, $a_z=8.15+0.857\times5.55=12.9$ ppm/K. The volume rate is $2a_s+a_z=18.1$ ppm/K instead of 24.4. Keeping $\varphi$ and $C$ from part (e), the volume and thermal terms give

$$37.9\left(\frac{0.368\times18.1}{3}-2.33\right)\approx-4\ \text{ppm/K}.$$

The cell also changes shape, by $a_z-a_s=10.3$ ppm/K, and its sites cease to be cubic. Let $L_{ij}$ be the $zz$ Lorentz factor at site $i$ due to sublattice $j$, equal to $1/3$ before the strain, and $x_i=\alpha_i/(\varepsilon_0V)$. The site polarizations obey

$$\sum_jM_{ij}P_j=\varepsilon_0E,\qquad M_{ij}=\frac{\delta_{ij}}{x_i}-L_{ij}.$$

A shape strain $e$ changes $M$ by $-dL$, so $dP=M^{-1}\,dL\,P$. Summing over sites and using the symmetry of $M$, $\varepsilon_0E\sum_idP_i=\sum_{ij}P_i\,dL_{ij}\,P_j$. With $P_i=w_i(\varepsilon-1)\varepsilon_0E$, where $w_i$ is the share of site $i$,

$$\frac{d\varepsilon}{de}=(\varepsilon-1)^2\sum_{ij}w_iw_j\frac{dL_{ij}}{de}. \tag{9}$$

For a film with a cube axis along its normal, lattice sums give an added $TC_\varepsilon$ of $-23$ ppm/K if all dipoles sit on the cations, $-364$ if they sit on the oxygens, and $+72$ if half sit on the cations and half on the oxygens. In the last two cases the cubic lattice of point dipoles is itself unstable against a wave of alternating dipoles at the zone boundary, so these values show only how strongly the result depends on where the dipoles sit. Other film orientations give other values, and any direct effect of shape on $k$ or $\alpha_{\rm el}$ is omitted. Even in the stable first case, the shape term is larger than the $-4$ ppm/K left by the volume and thermal terms together.

The operating field matters too. At 1 MV/cm, with the dimensions of the cell held fixed, the model displacement is $u=1.05$ pm. With the thermally hardened $k=492$ N/m of part (f), the differential stiffness rises by the fraction $3gu^2/k\approx1.35\times10^{-3}$, and (2) at constant volume gives

$$\frac{\Delta\varepsilon}{\varepsilon}\approx-\frac{N}{3\varepsilon}\,\frac{\alpha_{\rm ion}}{\alpha}\,(1.35\times10^{-3})\approx-0.7\%,$$

about six times the magnitude of the change from 300 to 358 K at small field.

Memory capacitors use zirconia-based films a few nanometres thick between metal electrodes, often with a thin alumina layer inside. A permittivity in the high thirties and a modulus near 200 GPa are roughly in the regime of such zirconia. The constant $g$ is a free choice, and $C$ scales with it while it is small. The crystalline part of a real film is largely tetragonal, so its sites are not cubic, and the film is held by the layers around it, so it does not expand freely. By the estimates above, with the independent-cell $C$ of part (e), clamping moves the coefficient from $+25$ to about $-27$ ppm/K for a film with a cube axis along its normal and all dipoles on the cations. Another film orientation can shift this by a hundred ppm/K or more. Leakage, interface layers and phase changes are not included. For such a film (3) is incomplete: the shape strain must be added to $V$ and $T$ as a variable, and the sign of $TC_\varepsilon$ cannot be taken from this model. The numerical output lists the values used.

## Calculated quantities

```
Inputs: V0 = 33.0 A^3, B0 = 200 GPa, Q = 2.5 e
  k0 = 500 N/m, hardening length = 0.050 nm, g = 2.00e+23 N/m^3
  reduced mass = 23.7 u, gamma = 1.3, s = 0.6
  alpha_el(V0)/(4 pi eps0) = 4.40 A^3
  six other modes: 300 1/cm, gamma = 2.0
Lorentz factor from lattice sum = 0.33333333
Volume at 300 K = 33.410 A^3
alpha_el/(4 pi eps0) at 300 K = 4.4327 A^3
alpha_ion/(4 pi eps0) at 300 K = 2.9293 A^3
alpha/(3 eps0 V) = 0.92302
eps = 36.971, eps_infinity = 4.753
N = (eps-1)(eps+2) = 1401.8, N/eps = 37.917
beta = 24.446 ppm/K
kappa = 0.004841 1/GPa
phi = 1.3681, harmonic formula = 1.4037
(d eps/dp)_T = -0.8327 1/GPa
A = -8.1487 ppm/K
B = 11.1485 ppm/K
C = -2.3278 ppm/K
A+B+C = 0.6721 ppm/K
direct (d eps/dT)_p/N = 0.6721 ppm/K
A+B from pressure route = 2.9998 ppm/K
C first-order formula = -2.5075 ppm/K
numeric C / formula at g/20 = 0.9961
Shares of TC_eps: A -309.0, B 422.7, C -88.3 ppm/K
TC_eps = 25.48 ppm/K
TCC of free capacitor = 33.63 ppm/K
No-local-field split: expansion -23.8, volume-polarizability 137.5 ppm/K
Volume part in both splits: 113.75 and 113.75 ppm/K
eps at 358 K = 37.0141, linear estimate = 37.0259
relative change 300 to 358 K = 0.116 %
Local polar mode = 594 1/cm
Transverse optical mode = 247 1/cm
LO/TO squared ratio = 7.7785, eps/eps_infinity = 7.7785
Quantum factor (y/sinh y)^2 in C = 0.530 (classical: 1)
Dipolar coupling multiplies C by 1.871 (8^3 mesh), 1.872 (6^3)
TC_eps with that factor on C = -51.4 ppm/K
Clamped film: substrate 2.6 ppm/K, Poisson ratio 0.3
  out-of-plane rate = 12.90 ppm/K, volume rate = 18.10 ppm/K
  TC_eps without shape term = -4.0 ppm/K
  shape term, dipoles on cations = -22.7 ppm/K
  shape term, dipoles on oxygens = -364.2 ppm/K
  shape term, half on each = 71.8 ppm/K
Field 1 MV/cm: displacement 1.054 pm
  small-signal eps changes by -0.676 %
```
